Why Bohm Drift Halts the Growth of an Implantation Sheath

**Q:** A wafer in a plasma is pulsed to a large negative voltage. Electrons leave, ions are pulled in, and the sheath eats its way outward. Why should it stop anywhere?

**A:** That depends on how ions reach the sheath edge, so let us fix the situation first. The target is flat. At t = 0 its potential steps to −V0 relative to the plasma, and it stays there. The plasma has one species of singly charged ion, of mass M. The ion density at the sheath edge is n0, and the electron temperature Te is expressed in volts. Both are held fixed. We take V0 ≫ Te, ignore collisions in the sheath, and measure its thickness s from the target.

Light electrons leave before the ions have moved, uncovering a layer of uniform charge density e n0. Let x run from the edge towards the target and let U(x) be the drop in potential below its edge value. Poisson's equation is then

U″ = e n0/ε0, with U(0) = 0 and U′(0) = 0,

because the field is nearly zero in the plasma. Two integrations give U = e n0 x²/(2ε0). Setting U = V0 at x = s0 gives the initial, or matrix, thickness

s0 = (2ε0V0/(e n0))^½.

An ion falling from rest through V0 gains the speed u0 = (2eV0/M)^½. Hence

u0²/s0² = (2eV0/M)·e n0/(2ε0V0) = e²n0/(ε0M) = ω²,

where ω is the ion plasma frequency. It sets the pace of the first ion motion.

**Q:** Once the ions move, their density is no longer uniform. What current reaches the wafer?

**A:** Suppose ions cross the sheath much faster than its thickness changes. At each instant the current density j is then the same at every x. For ions that start with negligible speed, energy conservation gives v = (2eU/M)^½, and the charge density is j/v. Poisson's equation becomes

U″ = K U^(−½), with K = (j/ε0)(M/(2e))^½.

Multiply by U′ and integrate from the edge, where U and U′ vanish:

½U′² = 2K U^½, so U′ = 2K^½ U^¼.

Separate the variables and integrate again:

(4/3)U^¾ = 2K^½ x.

At x = s this must give U = V0. Squaring gives K = (4/9)V0^(3/2)/s², which is the Child law:

j = (4/9)ε0(2e/M)^½ V0^(3/2)/s².

The profile is U = V0(x/s)^(4/3). Its slope at the target is 4V0/(3s), so Gauss's law gives the charge per area in the sheath as

Q = 4ε0V0/(3s).

The ion speed is u0(x/s)^(2/3), so the crossing time is

∫₀ˢ dx/[u0(x/s)^(2/3)] = 3s/u0.

We shall need this time to judge the assumption of fast crossing.

**Q:** A thicker sheath draws less current, then. But that only slows the growth.

**A:** Yes, if the plasma ahead of the edge is at rest. The edge moves away from the target and uncovers n0 ds ions per area in time dt. Equate that supply to the current, neglecting for now any change in Q:

e n0 ds/dt = j.

The current is simpler when written with s0 and u0. Since ε0V0/(e n0) = s0²/2,

j/(e n0) = (4/9)(s0²/2)u0/s² = (2/9)s0²u0/s².

Therefore s² ds = (2/9)s0²u0 dt. Integrating from s0 and using u0 = ωs0 gives

s = s0(1 + (2/3)ωt)^(1/3).

This grows ever more slowly, but it has no upper bound. A current that falls with s is not enough to stop the edge, because an edge at rest in a plasma at rest would receive no ions at all.

**Q:** So you let the plasma drift towards the wafer. Why at the Bohm speed, rather than at a speed chosen to make the answer work?

**A:** A stationary sheath requires it. Let ions arrive at its edge with speed v0. A small drop U accelerates them and dilutes them:

ni = n0(1 + 2eU/(Mv0²))^(−½) ≈ n0(1 − eU/(Mv0²)).

Electrons in equilibrium have density ne = n0 exp(−U/Te) ≈ n0(1 − U/Te). Poisson's equation close to the edge is then

U″ = (e n0/ε0)(1/Te − e/(Mv0²))U.

If the bracket is negative, U oscillates instead of rising steadily into the sheath. A steady rise needs v0² ≥ eTe/M. We take the marginal value, the Bohm speed

uB = (eTe/M)^½.

A weak field in the quasineutral region ahead of the edge, the presheath, brings the ions to this speed. With that region in place, plasma moves towards the target at uB while the edge moves away from it at ds/dt. Their relative speed is the sum, and the supply is e n0(ds/dt + uB). The balance becomes

ds/dt + uB = (2/9)s0²u0/s².

**Q:** And where does the edge come to rest?

**A:** Set ds/dt = 0. The resting thickness sc obeys

sc² = (2/9)s0²u0/uB.

Restore the original quantities by replacing (2/9)s0²u0 with (4/9)ε0(2e/M)^½V0^(3/2)/(e n0):

sc = (2/3)[ε0(2e/M)^½ V0^(3/2)/(e n0 uB)]^½.

The square root turns V0^(3/2) into V0^¾. Equivalently, s0 supplies V0^½ and the factor u0^½ supplies V0^¼. At this thickness the Child current equals e n0 uB, a current set by the plasma and not by the voltage. Raising V0 at fixed n0 and Te makes the sheath thicker until it again passes that same current.

Inserting uB also shows what the ion mass does:

sc² = (4√2/9) ε0V0^(3/2)/(e n0 Te^½).

The mass has cancelled. Heavier ions take longer to reach the same final thickness.

**Q:** A resting point need not attract the edge. Could the sheath pass it and keep going?

**A:** Write the balance as

ds/dt = uB(sc²/s² − 1).

The right side is positive below sc and negative above it, so the edge approaches sc from either side. For a small departure δ = s − sc, expansion gives sc²/s² ≈ 1 − 2δ/sc, and

dδ/dt = −(2uB/sc)δ.

The departure decays with time constant sc/(2uB). Growth halts in the sense of a limit: the edge does not reach sc at any finite time.

Growth also requires sc > s0, that is, 2u0/(9uB) > 1. Squaring u0/uB > 9/2 and using u0²/uB² = 2V0/Te gives V0 > (81/8)Te. Below that voltage the equation makes the initial layer shrink. The threshold is only a rough guide, since the electron-free sheath assumed here needs V0 ≫ Te.

**Q:** Can you give the whole motion, and recover the unbounded law when the drift is weak?

**A:** Let y = s/sc and y0 = s0/sc, with y0 < 1. Separating variables gives

(uB/sc)dt = y²dy/(1 − y²) = [1/(1 − y²) − 1]dy.

Integration yields

uB t/sc = (artanh y − y) − (artanh y0 − y0).

As y approaches 1, artanh y ≈ −½ ln[(1 − y)/2] grows without limit. So 1 − y falls as exp(−2uBt/sc), in agreement with the linear calculation.

For y ≪ 1, artanh y − y ≈ y³/3. Then

s³ − s0³ = 3uB sc² t = (2/3)s0²u0t,

which is the cube-root law. The drift hardly matters while the sheath is much thinner than sc, and it takes control as s approaches sc.

**Q:** Put numbers in. I want to know whether this happens within a real pulse.

**A:** Take boron doping of silicon from a BF3 discharge, with BF2+ of mass 49 u as the only ion. Let V0 = 2 kV, n0 = 10¹¹ cm⁻³, Te = 3 eV and the pulse length be 10 µs. These are round values, roughly typical of plasma doping with a dense source.

The speeds are uB = 2.43 km/s and u0 = 88.7 km/s, a ratio of 36.5. The matrix thickness is s0 = 1.487 mm. Therefore

sc/s0 = (2 × 36.5/9)^½ = 2.85,

sc = 2.85 × 1.487 mm = 4.24 mm.

The time constant is 4.24 mm/(2 × 2.43 km/s) = 0.87 µs. For 95% of sc, the full solution has y = 0.95 and y0 = 0.351. The bracket at y is 0.882 and that at y0 is 0.016, so

t = (1.74 µs)(0.882 − 0.016) = 1.5 µs.

If the drift is in place from the start, the sheath is nearly stationary for most of the pulse. Without drift, the cube-root law would put the edge at about 11 mm when the pulse ends. The steady ion current is e n0 uB = 3.9 mA/cm².

**Q:** You dropped the changing charge in the sheath. At the start that charge is hardly a detail.

**A:** Agreed. Full ion conservation reads

e n0(ds/dt + uB) = j + dQ/dt,

with j now the current at the wafer. Using ε0V0 = e n0s0²/2, the stored charge is Q = (2/3)e n0s0²/s. Hence

dQ/dt = −(2/3)e n0(s0²/s²) ds/dt.

Relative to the term e n0 ds/dt, its size is (2/3)s0²/s²: two thirds at s0 and 8% at sc in the example. There is also a mismatch at t = 0, because the matrix layer holds e n0s0 while a Child sheath of equal thickness holds two thirds of that. The first part of the transient is therefore approximate. The resting point is unaffected, because dQ/dt vanishes there.

The dose is better obtained by counting ions. By time t the edge has taken in n0(s + uB t) ions per area, including the initial layer. Subtracting those still in flight leaves

D = n0[s + uB t − (2/3)s0²/s].

At 10 µs, with s = sc, the bracket is 4.24 + 24.30 − 0.35 = 28.19 mm, so D = 2.82 × 10¹¹ cm⁻². Integrating the simple balance instead gives n0(s − s0 + uB t) = 2.71 × 10¹¹ cm⁻², about 4% less.

**Q:** The Child law also started ions from rest, yet you now say they enter at uB.

**A:** That inconsistency can be removed for the steady sheath. Energy conservation is now v² = uB² + 2eU/M, so dU = Mv dv/e. Multiplying U″ = j/(ε0v) by U′ and integrating from the edge gives

½U′² = (j/ε0)∫dU/v = [jM/(eε0)](v − uB).

Put w = v − uB and use dx = dU/U′:

dx = (M/e)[eε0/(2jM)]^½ (w + uB)w^(−½)dw.

The integral of (w + uB)w^(−½) is (2/3)[w^(3/2) + 3uB w^½]. At the target w = W = (u0² + uB²)^½ − uB. Starting from rest would give (2/3)u0^(3/2) instead. At the same current e n0uB, the thickness is therefore sc multiplied by

F = [W^(3/2) + 3uB W^½]/u0^(3/2).

For uB ≪ u0, W ≈ u0 − uB. The first term contributes 1 − (3/2)uB/u0 and the second 3uB/u0, so F ≈ 1 + (3/2)uB/u0. Here that is 1 + 1.5/36.5 = 1.041, and the thickness becomes 4.41 mm.

**Q:** These are still patches on a quasi-steady picture. What do the ions do if you simply follow them?

**A:** Replace them by thin charged sheets and integrate Newton's equation for each. Let z be distance from the target and ρ the charge density. The field at z has magnitude (1/ε0)∫ρ dz′, taken from z to s. Integrating that field over z counts each charge once for every unit of distance between it and the target, so

V0 = (1/ε0)∫₀ˢ ρ z dz.

At every time step this condition locates the edge. Neither the Child law nor the balance equation enters. The sheets begin with density n0 and speed uB towards the target, so the drift is still an assumption.

For the example, with 400 sheets in the initial layer, the thicknesses are:

t = 0.5 µs: balance 3.40 mm, sheets 3.56 mm
t = 1.0 µs: balance 3.83 mm, sheets 4.00 mm
t = 2.0 µs: balance 4.12 mm, sheets 4.29 mm
t = 9.9 µs: balance 4.24 mm, sheets 4.41 mm

The moving ions also settle, at the thickness given by the entry-speed formula. They deliver 2.84 × 10¹¹ cm⁻² in the pulse. With the drift removed, the sheets are still spreading at 3.35 µs, when their edge is at 7.68 mm and the cube-root law gives 7.61 mm.

**Q:** Does the three-quarters power survive that correction?

**A:** As the high-voltage limit, yes. Compare 500 V with 2 kV at the same n0, Te and M. The formula for sc gives 1.50 and 4.24 mm, a ratio of 4^¾ = 2.83. The sheets settle at 1.62 and 4.41 mm, which corresponds to an average power of 0.72. The entry-speed correction is larger at the lower voltage, since uB/u0 falls as V0^(−½), and this flattens the dependence.

Electrons that penetrate the sheath also affect its thickness. Let χ = U/Te and λ² = ε0Te/(e n0). Keeping both densities in Poisson's equation gives

λ²χ″ = (1 + 2χ)^(−½) − e^(−χ).

Multiplication by χ′ and integration from the plasma, where χ and χ′ vanish, gives

½λ²χ′² = (1 + 2χ)^½ + e^(−χ) − 2.

For small χ the right side is χ³/3, so the distance back to χ = 0 diverges and the edge needs a convention. Count the thickness from χ = 1. Numerical integration of dχ/χ′ then gives 4.57 mm at 2 kV, 8% above sc, with a local power of 0.71. Both figures depend on the convention: counting from χ = 3 gives 4.47 mm and a power of 0.73. For large χ the right side tends to (2χ)^½, the Child form, and the power returns to ¾. At a purely mathematical voltage a thousand times higher, the same integral gives a power of 0.749 and a thickness 0.3% above sc.

**Q:** When the voltage comes on, has the presheath even had time to form?

**A:** Not necessarily, and this is the weakest assumption in the transient. In a cold-ion plasma at rest, electron pressure drives slow density waves. Linearised momentum and continuity read

M ∂v/∂t = −(eTe/n0)∂n/∂x,

∂n/∂t = −n0 ∂v/∂x.

Eliminating v gives a wave equation with speed (eTe/M)^½ = uB. News of the sheath therefore travels into the plasma at uB. An edge moving faster than that outruns it, and the plasma ahead cannot have been set drifting by the new sheath.

The balance gives ds/dt > uB while sc²/s² > 2, or s < sc/√2. In the example this lasts 0.28 µs, but that figure already assumes the drift. With the plasma ahead at rest, ds/dt = uB sc²/s² exceeds uB until s = sc, which by the cube-root law takes (sc³ − s0³)/(3uB sc²) = 0.56 µs. The sheet calculation assumes the same drift from the start, so it cannot settle this early stage. The final state needs only a steady density n0 and speed uB at the edge, and enough plasma to maintain them: the drift alone consumes a 24 mm layer of density n0 during the pulse.

The assumption of fast crossing is milder near the end. The crossing time is 3 × 4.24 mm/(88.7 km/s) = 0.14 µs, about a sixth of the 0.87 µs time constant.

**Q:** How much of your 4.24 mm should I believe for an actual doping tool?

**A:** The scale of several millimetres, but not the digits. First ask where n0 was measured. A common rule of thumb lets every ion fall from rest in the bulk without collisions. Reaching uB then takes a drop of Te/2, because MuB²/2 = eTe/2, and the electron density falls by e^(−½) between bulk and edge. If 10¹¹ cm⁻³ is the bulk value, sc rises by e^¼ to 5.4 mm, or 28%. The rule is not self-consistent in flat geometry, because a steady planar presheath needs ionisation or collisions to conserve flux. When ions are created throughout it, the flux at the edge is about half of the bulk density times uB, and sc rises by about √2 to 6 mm, or roughly 40%.

If the plasma starts at rest and the pulse is too short for ionisation to refill it, the presheath is instead a spreading rarefaction. Each small step of that wave obeys dn/n = −dv/uB, so the density falls by e^(−1) as the speed rises from zero to uB. Then the final thickness rises by e^½ to 7.0 mm, or 65%.

The settling time can be estimated from the same wave. Let n0 and sc = 4.24 mm refer to the undisturbed density. While the edge moves, ions need to meet it only at the relative speed uB, so their own speed is uB − ds/dt and their density is n0 exp[−1 + (ds/dt)/uB]. Equating this density times e uB to the Child current gives, for s above sc,

ds/dt = uB[1 − 2 ln(s/sc)].

Starting from s = sc at 0.56 µs, the edge reaches 95% of 7.0 mm at about 3.3 µs. This estimate again neglects the change in stored charge, the entry speed and the penetrating electrons. With these included the final thickness is 7.4 to 7.5 mm, depending on the edge convention, and 95% of it is reached nearer 4 µs. Real discharges also contain several ion species, and the pulse may itself alter n0 and Te. In that case the ¾ power no longer describes a voltage sweep.

Collisions matter too. At 5 mTorr and 300 K, an assumed charge-exchange cross-section of 5 × 10⁻¹⁵ cm² gives a free path of 12.4 mm. A fraction 1 − exp(−4.24/12.4) = 29% of ions would exchange charge while crossing the sheath. A cross-section of that size is typical of an ion meeting its own parent atom. For BF2+ to take an electron from BF3 costs several eV, so the true fraction may well be smaller. The slow ions so created add space charge, which makes the sheath thinner at a given current. They also strike the wafer below full energy. I have not calculated the change in thickness.

A voltage that rises linearly over 0.5 µs leaves the final thickness in the sheet calculation at 4.41 mm, but 12% of the pulse's dose arrives before full voltage. For a wafer of 150 mm radius, sc is 3% of the radius, so the flat model suits the middle and fails near the rim.

Charging is a separate limit. On an insulated oxide of relative permittivity 3.9, the ions of one pulse leave a field eD/(3.9ε0) = 0.13 MV/cm if nothing neutralises their charge. Secondary electrons that escape from the surface leave further positive charge behind: one per ion would double the field. Either value is far below a rough breakdown field of 10 MV/cm, but the field would build up over some tens of pulses unless electrons remove the charge between them.

**Q:** Then when may I use the stationary thickness to plan a pulse?

**A:** When V0 ≫ Te, the free path is long compared with sc, the plasma is replenished, and the pulse is long compared with the settling time. Under those conditions, at fixed n0 and Te, voltage sets the ion energy and the sheath thickness, while the plasma sets the steady current. For a pulse of 1 µs or less in this example, or of a few microseconds if the plasma starts at rest, the sheath is still growing appreciably when the voltage goes off. The dose then depends on the transient, where the model is least secure.
